# Gaussian Spot Size of a Step-Index Fibre from the Scalar Rayleigh Quotient: a numerical check

```python
# Result under test: for a step-index fibre (core radius a, V > 1) the scalar
# Rayleigh quotient  Q = int(|grad psi|^2 - k^2 n^2 psi^2) / int(psi^2)
# with psi = exp(-r^2/w^2) is least at w = a/sqrt(ln V).
# V = k a sqrt(n1^2 - n2^2); b = (neff^2 - n2^2)/(n1^2 - n2^2);
# U = V sqrt(1-b), W = V sqrt(b). Radii are in units of a unless named _um.
import numpy as np
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0, j1, k0e, k1e, jvp, kvp, jv, kv, jn_zeros

J01 = jn_zeros(0, 1)[0]


def integrate(f, lo, hi):
    return quad(f, lo, hi, epsabs=1e-13, epsrel=1e-11, limit=200)[0]


def quotient(w, V):
    """a^2 (Q + k^2 n2^2), integrated from the definition."""
    psi = lambda r: np.exp(-r**2 / w**2)
    slope = lambda r: -2 * r / w**2 * psi(r)
    far = 1 + 12 * w
    core = integrate(lambda r: (slope(r)**2 - V**2 * psi(r)**2) * r, 0, 1)
    clad = integrate(lambda r: slope(r)**2 * r, 1, far)
    norm = (integrate(lambda r: psi(r)**2 * r, 0, 1)
            + integrate(lambda r: psi(r)**2 * r, 1, far))
    return (core + clad) / norm


def w_formula(V):
    return 1 / np.sqrt(np.log(V))


def b_gauss(V):
    return 1 - (1 + 2 * np.log(V)) / V**2


def b_scalar(V):
    """Root of the scalar LP01 characteristic equation."""
    def g(b):
        U, W = V * np.sqrt(1 - b), V * np.sqrt(b)
        return U * j1(U) * k0e(W) - W * k1e(W) * j0(U)
    return brentq(g, max(1e-9, 1 - (J01 / V)**2), 1 - 1e-12, xtol=1e-14)


def lp01_field(r, V):
    b = b_scalar(V)
    U, W = V * np.sqrt(1 - b), V * np.sqrt(b)
    outside = j0(U) * k0e(W * r) / k0e(W) * np.exp(-W * (r - 1))
    return np.where(r < 1, j0(U * r), outside)


def overlap(w, r, psi):
    """Power coupling between a sampled field and a Gaussian."""
    h = r[1] - r[0]
    cross = np.sum(psi * np.exp(-r**2 / w**2) * r) * h
    return cross**2 / (np.sum(psi**2 * r) * h * w**2 / 4)


def best_width(r, psi):
    return minimize_scalar(lambda w: -overlap(w, r, psi), bounds=(0.3, 8),
                           method="bounded", options={"xatol": 1e-8}).x


def finite_difference_mode(V, shape, h=0.004, cells=4000):
    """Lowest radial eigenpair; shape(r) is 1 in the core, 0 in the cladding."""
    r = (np.arange(cells) + 0.5) * h
    face = np.arange(1, cells) * h
    diagonal = 2 / h**2 - V**2 * shape(r)
    off = -face / (h**2 * np.sqrt(r[:-1] * r[1:]))
    value, vector = eigh_tridiagonal(diagonal, off, select="i",
                                     select_range=(0, 0))
    return -value[0] / V**2, r, np.abs(vector[:, 0]) / np.sqrt(r)


def b_vector(V, n1, n2):
    """HE11 root of the full vector characteristic equation."""
    def g(b):
        U, W = V * np.sqrt(1 - b), V * np.sqrt(b)
        jj = jvp(1, U) / (U * jv(1, U))
        kk = kvp(1, W) / (W * kv(1, W))
        neff2 = n2**2 + b * (n1**2 - n2**2)
        return ((jj + kk) * (n1**2 * jj + n2**2 * kk)
                - neff2 * (1 / U**2 + 1 / W**2)**2)
    b0 = b_scalar(V)
    return brentq(g, b0 - 0.02, b0 + 0.02, xtol=1e-14)


# Closed form of the quotient, away from the minimum
for V, w in [(0.8, 2.0), (2.0, 0.7), (2.0, 3.0), (4.0, 1.1)]:
    x = 2 / w**2
    assert abs(quotient(w, V) - (x - V**2 * (1 - np.exp(-x)))) < 1e-8

# Numerical minimum against the formula, and the bound on b
for V in (1.2, 1.6, 2.0, 3.0, 5.0):
    found = minimize_scalar(quotient, bounds=(0.3, 6), args=(V,),
                            method="bounded", options={"xatol": 1e-9})
    assert abs(found.x / w_formula(V) - 1) < 1e-5
    assert abs(-found.fun / V**2 - b_gauss(V)) < 1e-9
    assert 0 < b_gauss(V) < b_scalar(V)

# V below one: no finite minimum, yet the scalar fibre guides
V_low = 0.9
falling = np.array([quotient(w, V_low) for w in np.geomspace(0.3, 100, 25)])
assert np.all(falling > 0) and np.all(np.diff(falling) < 0)
b_low = b_scalar(V_low)
assert b_low > 0

# Worked example (rough telecom-fibre values)
a_um, n1, n2, wavelength_um = 4.1, 1.449, 1.444, 1.55
k = 2 * np.pi / wavelength_um
NA = np.sqrt(n1**2 - n2**2)
V = k * a_um * NA
w = w_formula(V)
bG, bS = b_gauss(V), b_scalar(V)
neff = lambda b: np.sqrt(n2**2 + b * NA**2)

# Effective index from the dimensional quotient
w_um = a_um * w
power = lambda r: np.exp(-2 * r**2 / w_um**2) * r
density = lambda r, n: ((2 * r / w_um**2)**2 - (k * n)**2) * power(r)
total = (integrate(lambda r: density(r, n1), 0, a_um)
         + integrate(lambda r: density(r, n2), a_um, 12 * w_um))
norm = integrate(power, 0, a_um) + integrate(power, a_um, 12 * w_um)
assert abs(np.sqrt(-total / norm) / k - neff(bG)) < 1e-9
core_gauss = integrate(power, 0, a_um) / norm
assert abs(core_gauss - (1 - 1 / V**2)) < 1e-9

# Bound identity: deficit in b equals a manifestly positive integral
U, W = V * np.sqrt(1 - bS), V * np.sqrt(bS)
gauss2 = lambda r: np.exp(-2 * r**2 / w**2) * r
inside = integrate(lambda r: gauss2(r) * (-2 * r / w**2
                   + U * j1(U * r) / j0(U * r))**2, 0, 1)
outside = integrate(lambda r: gauss2(r) * (-2 * r / w**2
                    + W * k1e(W * r) / k0e(W * r))**2, 1, 12 * w)
deficit = (inside + outside) / (w**2 / 4) / V**2
assert abs(deficit - (bS - bG)) < 1e-8

# Independent eigenvalue for the scalar mode
b_fd, r_fd, psi_fd = finite_difference_mode(V, lambda r: (r < 1) * 1.0)
assert abs(b_fd - bS) < 1e-4

grid = (np.arange(60000) + 0.5) * 0.001
field = lp01_field(grid, V)
w_fit = best_width(grid, field)
assert abs(best_width(r_fd, psi_fd) / w_fit - 1) < 1e-3
core_lp = np.sum((field**2 * grid)[grid < 1]) / np.sum(field**2 * grid)
b_at_fit = -quotient(w_fit, V) / V**2
assert b_at_fit < bG

# Large V: formula width keeps shrinking, true width settles
hard_wall = np.where(grid < 1, j0(J01 * grid), 0.0)
w_limit = best_width(grid, hard_wall)
assert abs(best_width(grid, lp01_field(grid, 100.0)) / w_limit - 1) < 0.03
assert w_formula(100.0) < 0.8 * w_limit

# Neglected effects
bV = b_vector(V, n1, n2)
n1_half = np.sqrt(n2**2 + NA**2 / 2)
shift_ratio = (bV - bS) / (b_vector(V, n1_half, n2) - bS)
assert abs(shift_ratio - 2) < 0.06
ramp_um = 1.0
ramp = ramp_um / a_um
b_ramp, r_ramp, psi_ramp = finite_difference_mode(
    V, lambda r: np.clip((1 + ramp / 2 - r) / ramp, 0, 1))
w_ramp = best_width(r_ramp, psi_ramp)
clad_um, bend_mm = 62.5, 30.0
edge_field = float(lp01_field(np.array([clad_um / a_um]), V)[0])
tilt = n2 * w_um / (bend_mm * 1e3)
caustic_um = bend_mm * 1e3 * (neff(bS) - n2) / n2
far_lp = float(lp01_field(np.array([4.0]), V)[0])
far_gauss = np.exp(-16 / w**2)
assert far_gauss < far_lp

print(f"core radius a = {a_um} um, wavelength = {wavelength_um} um")
print(f"n1 = {n1}, n2 = {n2}, index step = {n1 - n2:.4f}")
print(f"vacuum wavenumber k = {k:.4f} 1/um")
print(f"numerical aperture = {NA:.5f}")
print(f"V = {V:.4f}, ln V = {np.log(V):.4f}")
print(f"second-mode cutoff V = {J01:.4f}")
print(f"formula w/a = {w:.4f}, w = {w_um:.3f} um")
print(f"formula mode-field diameter 2w = {2 * w_um:.3f} um")
print(f"best-overlap w/a = {w_fit:.4f}, w = {w_fit * a_um:.3f} um")
print(f"formula w minus best-overlap w = {100 * (w / w_fit - 1):.2f} %")
print(f"core power: Gaussian {core_gauss:.4f}, LP01 {core_lp:.4f}")
print(f"b: Gaussian {bG:.5f}, scalar LP01 {bS:.5f}")
print(f"b deficit {bS - bG:.5f}, from positive integral {deficit:.5f}")
print(f"b of Gaussian at best-overlap w = {b_at_fit:.5f}")
print(f"b from finite differences = {b_fd:.5f}")
print(f"neff: Gaussian {neff(bG):.6f}, scalar LP01 {neff(bS):.6f}")
for name, width in (("formula", w), ("best-overlap", w_fit)):
    eta = overlap(width, grid, field)
    print(f"coupling {name} Gaussian to LP01 = {eta:.5f}"
          f" ({-10 * np.log10(eta):.4f} dB loss)")
print(f"field at r=4a over centre: Gaussian {far_gauss:.2e}, LP01 {far_lp:.2e}")
print("V | w/a formula | w/a best overlap | b Gaussian | b LP01")
for v in (1.2, 1.6, 2.0, 2.4, 3.0, 5.0, 10.0, 100.0):
    fit = best_width(grid, lp01_field(grid, v))
    print(f"{v:5.1f} | {w_formula(v):.4f} | {fit:.4f} |"
          f" {b_gauss(v):.5f} | {b_scalar(v):.5f}")
print(f"best-overlap w/a for V to infinity = {w_limit:.4f}")
print(f"V = {V_low}: scalar LP01 b = {b_low:.5f}")
print(f"vector HE11 neff minus scalar neff = {neff(bV) - neff(bS):.2e}")
print(f"Gaussian neff minus scalar neff = {neff(bG) - neff(bS):.2e}")
print(f"vector shift in b, full over half contrast = {shift_ratio:.3f}")
print(f"core edge graded over {ramp_um} um:")
print(f"  neff change = {neff(b_ramp) - neff(b_fd):.2e}")
print(f"  best-overlap w change = {100 * (w_ramp / w_fit - 1):.2f} %")
print(f"LP01 field at cladding edge {clad_um} um = {edge_field:.1e} of centre")
print(f"bend {bend_mm} mm: index tilt over w = {tilt:.2e}")
print(f"  tilt over index step = {100 * tilt / (n1 - n2):.2f} %")
print(f"  cladding index reaches neff at {caustic_um:.1f} um from axis")
print("all good")
```

Running it gives:

```
core radius a = 4.1 um, wavelength = 1.55 um
n1 = 1.449, n2 = 1.444, index step = 0.0050
vacuum wavenumber k = 4.0537 1/um
numerical aperture = 0.12027
V = 1.9989, ln V = 0.6926
second-mode cutoff V = 2.4048
formula w/a = 1.2016, w = 4.927 um
formula mode-field diameter 2w = 9.853 um
best-overlap w/a = 1.2594, w = 5.164 um
formula w minus best-overlap w = -4.59 %
core power: Gaussian 0.7497, LP01 0.7404
b: Gaussian 0.40305, scalar LP01 0.41581
b deficit 0.01276, from positive integral 0.01276
b of Gaussian at best-overlap w = 0.40103
b from finite differences = 0.41581
neff: Gaussian 1.446017, scalar LP01 1.446081
coupling formula Gaussian to LP01 = 0.98975 (0.0447 dB loss)
coupling best-overlap Gaussian to LP01 = 0.99158 (0.0367 dB loss)
field at r=4a over centre: Gaussian 1.54e-05, LP01 5.47e-03
V | w/a formula | w/a best overlap | b Gaussian | b LP01
  1.2 | 2.3420 | 2.8459 | 0.05233 | 0.10678
  1.6 | 1.4586 | 1.6209 | 0.24218 | 0.27006
  2.0 | 1.2011 | 1.2588 | 0.40343 | 0.41616
  2.4 | 1.0688 | 1.0920 | 0.52241 | 0.53003
  3.0 | 0.9541 | 0.9627 | 0.64475 | 0.65147
  5.0 | 0.7882 | 0.8065 | 0.83124 | 0.84095
 10.0 | 0.6590 | 0.7165 | 0.94395 | 0.95228
100.0 | 0.4660 | 0.6501 | 0.99898 | 0.99943
best-overlap w/a for V to infinity = 0.6436
V = 0.9: scalar LP01 b = 0.01916
vector HE11 neff minus scalar neff = -4.86e-06
Gaussian neff minus scalar neff = -6.38e-05
vector shift in b, full over half contrast = 1.998
core edge graded over 1.0 um:
  neff change = -1.82e-05
  best-overlap w change = 0.39 %
LP01 field at cladding edge 62.5 um = 1.4e-09 of centre
bend 30.0 mm: index tilt over w = 2.37e-04
  tilt over index step = 4.74 %
  cladding index reaches neff at 43.2 um from axis
all good
```
